# The Rayleigh expansion of a plane wave and its cutoff: test program

```python
"""Rayleigh expansion of a plane wave and the decay of its terms.

Result under test, with x = k*r and gamma the angle between k and r:
  exp(i k.r) = sum_l (2l+1) i^l j_l(x) P_l(cos gamma)
             = 4 pi sum_lm i^l j_l(x) conj(Y_lm(k)) Y_lm(r).
For l >= 1 and l+1/2 >= x: 0 < j_l <= exp(-a_l) j_(l-1),
where cosh(a_l) = (l+1/2)/x, and successive ratios never increase.
For l >= x: j_l <= exp(-S)/sqrt(2m+1), m = ceil(x)-1,
where S = l*arccosh(l/x) - sqrt(l^2-x^2).
The edge has width x^(1/3), with an Airy profile.
Lengths are in bohr, wave numbers in 1/bohr, angles in radians.
"""
import math
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy.special import airy, gammaln, jv, lpmv


def bessel(l, x):
    """Spherical Bessel function from the cylindrical one."""
    return np.sqrt(np.pi / (2 * x)) * jv(np.asarray(l) + 0.5, x)


def harmonic(l, m, theta, phi):
    """Orthonormal harmonic with the Condon-Shortley phase."""
    n = abs(m)
    norm = math.sqrt((2 * l + 1) / (4 * math.pi)
                     * math.exp(gammaln(l - n + 1) - gammaln(l + n + 1)))
    value = norm * lpmv(n, l, math.cos(theta)) * np.exp(1j * n * phi)
    return (-1) ** n * np.conj(value) if m < 0 else value


def unit_vector(theta, phi):
    return np.array([math.sin(theta) * math.cos(phi),
                     math.sin(theta) * math.sin(phi), math.cos(theta)])


def suppression(l, x):
    return l * np.arccosh(l / x) - np.sqrt(l * l - x * x)


def term_bound(l, x):
    m = math.ceil(x) - 1
    return (2 * l + 1) / math.sqrt(2 * m + 1) * np.exp(-suppression(l, x))


def tail_ratio(cutoff, x):
    """Upper bound on term ratios beyond the first omitted term."""
    return ((2 * cutoff + 5) / (2 * cutoff + 3)
            * np.exp(-np.arccosh((cutoff + 2.5) / x)))


k, r = 4.0, 5.0
x0 = k * r
phases = np.array([1, 1j, -1, -1j])

# Projection integrals versus Bessel functions, recurrence and Parseval.
nodes, weights = np.polynomial.legendre.leggauss(140)
orders = np.arange(61)
legendre = np.polynomial.legendre.legvander(nodes, 60)
projected = (weights * np.exp(1j * x0 * nodes)) @ legendre
projected = projected / (2 * phases[orders % 4])
assert np.max(abs(projected - bessel(orders, x0))) < 2e-13
residual = (projected[:-2] + projected[2:]
            - (2 * orders[1:-1] + 1) * projected[1:-1] / x0)
assert np.max(abs(residual)) < 1e-12
parseval = np.sum((2 * orders + 1) * abs(projected) ** 2)
assert abs(parseval - 1) < 1e-12

# The explicit harmonic sum versus the exponential of the dot product.
kt, kp, rt, rp = 0.7, 0.4, 1.9, 2.5
cos_gamma = float(unit_vector(kt, kp) @ unit_vector(rt, rp))
plane_wave = np.exp(1j * x0 * cos_gamma)
parts = []
for l in range(51):
    angular = sum(np.conj(harmonic(l, m, kt, kp)) * harmonic(l, m, rt, rp)
                  for m in range(-l, l + 1))
    legendre_value = np.polynomial.legendre.legval(cos_gamma, [0] * l + [1])
    assert abs(4 * np.pi * angular / (2 * l + 1) - legendre_value) < 1e-11
    parts.append(4 * np.pi * phases[l % 4] * bessel(l, x0) * angular)
partial = np.cumsum(parts)
assert abs(partial[-1] - plane_wave) < 1e-11

# High-precision tests of positivity, ratio bound and falling ratios.
mp.mp.dps = 30


def precise_bessel(l, x):
    return mp.sqrt(mp.pi / (2 * x)) * mp.besselj(l + mp.mpf("0.5"), x)


for value in (0.5, 2.3, 20.0, 20.5, 200.0):
    x = mp.mpf(value)
    first = max(1, math.ceil(value - 0.5))
    values = [precise_bessel(l, x) for l in range(first - 1, first + 45)]
    assert all(v > 0 for v in values)
    ratios = [b / a for a, b in zip(values, values[1:])]
    for i, ratio in enumerate(ratios):
        c = (first + i + mp.mpf("0.5")) / x
        assert ratio <= c - mp.sqrt(c * c - 1)
    assert all(b < a for a, b in zip(ratios, ratios[1:]))

# Two-sided estimate that fixes normalization and large-l behaviour.
x = mp.mpf("2.3")
for l in range(31):
    scaled = mp.fac2(2 * l + 1) * precise_bessel(l, x) / x ** l
    assert 1 - x * x / (2 * (2 * l + 3)) <= scaled <= 1

# Integrated suppression, its cube-root form and its large-l form.
for x in (20.0, 200.0, 2000.0):
    for s in (0.5, 1.0, 3.0, 6.0, 10.0):
        l = x + s * x ** (1 / 3)
        integral = quad(lambda t: np.arccosh(t / x), x, l,
                        epsabs=1e-10, epsrel=1e-10)[0]
        assert abs(integral - suppression(l, x)) < 1e-7
        eps = (l - x) / x
        lower = 2 * math.sqrt(2) / 3 * s ** 1.5 * (1 - eps / 20)
        assert integral >= lower - 1e-9
far = 2000.0
far_ratio = suppression(far, x0) / (far * (math.log(2 * far / x0) - 1))
assert abs(far_ratio - 1) < 1e-3

# Real truncation errors on an angular grid versus the tail bound.
tolerance = 1e-6
angles = np.linspace(0, np.pi, 401)
grid = np.cos(angles)
cutoff_rows = []
for x in (20.0, 200.0, 2000.0):
    width = x ** (1 / 3)
    top = int(x + 15 * width + 10)
    ls = np.arange(top + 1)
    terms = (2 * ls + 1) * bessel(ls, x)
    matrix = np.polynomial.legendre.legvander(grid, top)
    sums = np.cumsum(matrix * (terms * phases[ls % 4]), axis=1)
    errors = np.max(abs(sums - np.exp(1j * x * grid)[:, None]), axis=0)
    assert errors[-1] < 1e-9
    start = math.ceil(x)
    outer = np.arange(start, top + 1)
    assert np.all(terms[outer] <= term_bound(outer, x) * (1 + 1e-10))
    cuts = np.arange(start, top)
    q = tail_ratio(cuts, x)
    assert np.all(q < 1)
    # The additive allowance covers rounding in the long partial sums.
    assert np.all(errors[cuts] <= terms[cuts + 1] / (1 - q) + 1e-10)
    needed = int(np.flatnonzero(errors >= tolerance)[-1] + 1)
    guarantee = term_bound(cuts + 1, x) / (1 - q)
    safe = int(cuts[np.flatnonzero(guarantee < tolerance)[0]])
    assert safe >= needed
    cutoff_rows.append((x, width, needed, (needed - x) / width,
                        safe, (safe - x) / width, errors[start]))

# The edge profile at large x versus the Airy function.
edge_x = 8000.5
edge_width = edge_x ** (1 / 3)
edge_rows = []
for steps in (1, 2, 3, 4):
    l = 8000 + 20 * steps
    s = (l + 0.5 - edge_x) / edge_width
    actual = float(bessel(l, edge_x) / bessel(8000, edge_x))
    predicted = float(airy(2 ** (1 / 3) * s)[0] / airy(0)[0])
    assert abs(actual / predicted - 1) < 0.02
    edge_rows.append((l, s, actual, predicted))

print(f"k = {k:.1f} bohr^-1; r = {r:.1f} bohr; kr = {x0:.1f} (no unit)")
print(f"edge width (kr)^(1/3) = {x0 ** (1 / 3):.4f} (no unit)")
print(f"k direction: theta = {kt:.1f} rad, phi = {kp:.1f} rad")
print(f"r direction: theta = {rt:.1f} rad, phi = {rp:.1f} rad")
print(f"cos gamma = {cos_gamma:.6f}; k.r = {x0 * cos_gamma:.6f} (no unit)")
print(f"plane wave = {plane_wave.real:.8f} {plane_wave.imag:+.8f} i (no unit)")
print(f"Parseval sum = {parseval:.12f} (no unit)")
print("Harmonic sum at these directions (all without unit):")
for n in (15, 20, 25, 30, 35, 40):
    z = partial[n]
    print(f"cutoff {n}: sum = {z.real:.8f} {z.imag:+.8f} i; "
          f"error = {abs(z - plane_wave):.3e}")
print("Terms at kr = 20; s = (l-kr)/(kr)^(1/3) (all without unit):")
for l in (20, 22, 25, 28, 30, 35, 40):
    j = float(bessel(l, x0))
    ratio = j / float(bessel(l - 1, x0))
    ratio_limit = math.exp(-math.acosh((l + 0.5) / x0))
    print(f"l={l}: s={(l - x0) / x0 ** (1 / 3):.3f}; j_l={j:.4e}; "
          f"(2l+1)j_l={(2 * l + 1) * j:.4e}; bound={term_bound(l, x0):.4e}")
    print(f"  j_l/j_(l-1)={ratio:.5f}; ratio bound={ratio_limit:.5f}; "
          f"S={suppression(l, x0):.4f}")
print(f"Cutoffs for grid error below {tolerance:.0e} (all without unit):")
for x, width, needed, s, safe, safe_s, edge_error in cutoff_rows:
    print(f"kr={x:.0f}: width={width:.4f}; needed l={needed}, s={s:.3f}; "
          f"guaranteed l={safe}, s={safe_s:.3f}")
    print(f"  grid error when cut at l=kr: {edge_error:.4f}")
print(f"Edge at kr = {edge_x:.1f}, width = {edge_width:.4f}, "
      "s = (l+1/2-kr)/width (no unit):")
for l, s, actual, predicted in edge_rows:
    print(f"l={l}: s={s:.4f}; j_l/j_8000={actual:.6f}; "
          f"Airy ratio={predicted:.6f}")
print(f"S/[l(ln(2l/kr)-1)] at l={far:.0f}, kr=20: {far_ratio:.6f} (no unit)")
print("finished without a failed check")
```

It prints:

```
k = 4.0 bohr^-1; r = 5.0 bohr; kr = 20.0 (no unit)
edge width (kr)^(1/3) = 2.7144 (no unit)
k direction: theta = 0.7 rad, phi = 0.4 rad
r direction: theta = 1.9 rad, phi = 2.5 rad
cos gamma = -0.555031; k.r = -11.100628 (no unit)
plane wave = 0.10486107 +0.99448688 i (no unit)
Parseval sum = 1.000000000000 (no unit)
Harmonic sum at these directions (all without unit):
cutoff 15: sum = 0.19466301 +0.31934007 i; error = 6.811e-01
cutoff 20: sum = 0.02958656 +1.08353369 i; error = 1.166e-01
cutoff 25: sum = 0.11292987 +0.99241935 i; error = 8.329e-03
cutoff 30: sum = 0.10483633 +0.99447153 i; error = 2.911e-05
cutoff 35: sum = 0.10486132 +0.99448687 i; error = 2.439e-07
cutoff 40: sum = 0.10486107 +0.99448688 i; error = 2.762e-10
Terms at kr = 20; s = (l-kr)/(kr)^(1/3) (all without unit):
l=20: s=0.000; j_l=3.8325e-02; (2l+1)j_l=1.5713e+00; bound=6.5653e+00
  j_l/j_(l-1)=0.70884; ratio bound=0.80000; S=0.0000
l=22: s=0.737; j_l=1.4348e-02; (2l+1)j_l=6.4564e-01; bound=3.9810e+00
  j_l/j_(l-1)=0.58565; ratio bound=0.60961; S=0.5934
l=25: s=1.842; j_l=1.8775e-03; (2l+1)j_l=9.5753e-02; bound=7.9562e-01
  j_l/j_(l-1)=0.47614; ratio bound=0.48404; S=2.3287
l=28: s=2.947; j_l=1.4632e-04; (2l+1)j_l=8.3404e-03; bound=8.4651e-02
  j_l/j_(l-1)=0.40614; ratio bound=0.40980; S=4.6805
l=30: s=3.684; j_l=2.1064e-05; (2l+1)j_l=1.2849e-03; bound=1.4510e-02
  j_l/j_(l-1)=0.37122; ratio bound=0.37364; S=6.5120
l=35: s=5.526; j_l=8.2907e-08; (2l+1)j_l=5.8864e-06; bound=8.2340e-05
  j_l/j_(l-1)=0.30745; ratio bound=0.30850; S=11.8355
l=40: s=7.368; j_l=1.4198e-10; (2l+1)j_l=1.1500e-08; bound=1.9031e-07
  j_l/j_(l-1)=0.26360; ratio bound=0.26414; S=18.0373
Cutoffs for grid error below 1e-06 (all without unit):
kr=20: width=2.7144; needed l=36, s=5.894; guaranteed l=38, s=6.631
  grid error when cut at l=kr: 0.9097
kr=200: width=5.8480; needed l=235, s=5.985; guaranteed l=241, s=7.011
  grid error when cut at l=kr: 1.6267
kr=2000: width=12.5992; needed l=2076, s=6.032; guaranteed l=2094, s=7.461
  grid error when cut at l=kr: 2.6116
Edge at kr = 8000.5, width = 20.0004, s = (l+1/2-kr)/width (no unit):
l=8020: s=1.0000; j_l/j_8000=0.277103; Airy ratio=0.277159
l=8040: s=2.0000; j_l/j_8000=0.042855; Airy ratio=0.042853
l=8060: s=2.9999; j_l/j_8000=0.004198; Airy ratio=0.004194
l=8080: s=3.9999; j_l/j_8000=0.000279; Airy ratio=0.000279
S/[l(ln(2l/kr)-1)] at l=2000, kr=20: 1.000006 (no unit)
finished without a failed check
```
